# Why one hydrogen per dimer completes the P-rich InP(001) surface: a numerical check

```python
# Result under test: a P dimer on InP(001) carrying n hydrogens has an electron
# excess q = n - 1 relative to filled bonds and lone pairs (q = n - 3 if the
# dimer bond is broken). Thus the clean dimer lacks one electron and one H
# closes the shell.
# Symbols: D = binding energy of the first H relative to H2/2; W = second
# difference of the band energy with respect to n; mu_H = chemical potential
# of H relative to H2/2 without zero-point energy; G = adsorption free energy.
# Internal lengths are in angstrom, energies in eV unless stated otherwise.
import numpy as np
from scipy import constants as sc
from scipy.special import erfc
from scipy.optimize import brentq
from pyscf import gto, dft, scf, lib

lib.num_threads(1)
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
KB = sc.k / sc.e
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
HBAR2_M = sc.hbar**2 / sc.m_e / sc.e * 1e20
WAVENUMBER = sc.h * sc.c * 100 / sc.e

# ---------- geometry and tight-binding model ----------
A0 = 5.87
S = A0 / np.sqrt(2)
BOND = A0 * np.sqrt(3) / 4
PP, PH = 2.20, 1.42
MOVE = (S - PP) / 2
HEIGHT = np.sqrt(BOND**2 - (S / 2)**2 - MOVE**2)
VALENCE = {"P": 5, "In": 3, "H": 1}
LEVELS = {"P": (-19.2, -9.5), "In": (-10.1, -5.4), "H": (-13.6,)}
ETA = (-1.40, 1.84, 3.24, -0.81)
LIMIT = {("In", "P"): 2.7, ("P", "P"): 2.4, ("H", "P"): 1.5}


def hopping(vector):
    d = np.linalg.norm(vector)
    u = vector / d
    ss, sp, pps, ppp = np.array(ETA) * HBAR2_M / d**2
    block = np.zeros((4, 4))
    block[0, 0] = ss
    block[0, 1:] = sp * u
    block[1:, 0] = -sp * u
    block[1:, 1:] = np.outer(u, u) * (pps - ppp) + np.eye(3) * ppp
    return block


def find_bonds(species, positions):
    found = []
    for m in (-1, 0, 1):
        for n in (-1, 0, 1):
            image = np.array([2 * S * m, 2 * S * n, 0.0])
            diff = positions[None] + image - positions[:, None]
            dist = np.linalg.norm(diff, axis=2)
            for i, j in np.argwhere((dist > 0.1) & (dist < 2.7)):
                pair = tuple(sorted((species[i], species[j])))
                if dist[i, j] < LIMIT.get(pair, 0.0):
                    found.append((i, j, diff[i, j]))
    return found


def build_slab(n_in, hydrogens, dimerized=True):
    """2x2 slab, P on both faces; hydrogens maps (dimer, end) to H number."""
    species, positions = [], []
    ox = oy = 0.0
    last = 2 * n_in
    for layer in range(last + 1):
        for i in (0, 1):
            for j in (0, 1):
                r = np.array([i * S + ox, j * S + oy, -layer * A0 / 4])
                if dimerized and layer == 0:
                    r += [MOVE * (1 - 2 * i), 0, HEIGHT - A0 / 4]
                if dimerized and layer == last:
                    r += [0, MOVE * (1 - 2 * j), A0 / 4 - HEIGHT]
                species.append("In" if layer % 2 else "P")
                positions.append(r)
        if layer % 2:
            ox += S / 2
        else:
            oy += S / 2
    bonds = find_bonds(species, np.array(positions))
    for atom, kind in enumerate(species):
        if kind == "In":
            assert sum(b[0] == atom for b in bonds) == 4
    base = 4 * last
    for (dimer, end), number in hydrogens.items():
        for atom in (2 * end + dimer, base + 2 * dimer + end):
            units = [b[2] / np.linalg.norm(b[2]) for b in bonds if b[0] == atom]
            up = -np.sum(units, axis=0)
            up /= np.linalg.norm(up)
            if dimerized:
                assert len(units) == 3 and number == 1
                directions = [up]
            else:
                assert len(units) == 2
                side = np.cross(units[0], units[1])
                side /= np.linalg.norm(side)
                directions = [up / np.sqrt(3) + sign * side * np.sqrt(2 / 3)
                              for sign in (1, -1)][:number]
            for direction in directions:
                species.append("H")
                positions.append(positions[atom] + PH * direction)
    return species, np.array(positions)


def slab_bands(structure, nk=4):
    species, positions = structure
    sizes = [len(LEVELS[x]) if x == "H" else 4 for x in species]
    start = np.concatenate(([0], np.cumsum(sizes)))
    onsite = []
    for x in species:
        onsite += [LEVELS[x][0]] + ([] if x == "H" else [LEVELS[x][1]] * 3)
    rows, cols, values, vectors = [], [], [], []
    for i, j, vector in find_bonds(species, positions):
        block = hopping(vector)
        for a in range(sizes[i]):
            for b in range(sizes[j]):
                rows.append(start[i] + a)
                cols.append(start[j] + b)
                values.append(block[a, b])
                vectors.append(vector)
    values, vectors = np.array(values), np.array(vectors)
    bands = []
    for m in range(nk):
        for n in range(nk):
            k = np.pi / S * np.array([m / nk, n / nk, 0])
            ham = np.diag(np.array(onsite, dtype=complex))
            np.add.at(ham, (rows, cols), values * np.exp(1j * vectors @ k))
            assert np.allclose(ham, ham.conj().T)
            bands.append(np.linalg.eigvalsh(ham))
    return np.array(bands), sum(VALENCE[x] for x in species)


# Bulk band edges at the zone centre
bulk = np.diag([LEVELS["P"][0]] + [LEVELS["P"][1]] * 3
               + [LEVELS["In"][0]] + [LEVELS["In"][1]] * 3)
for v in ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)):
    bulk[:4, 4:] += hopping(np.array(v) * A0 / 4)
bulk[4:, :4] = bulk[:4, 4:].T
bulk_levels = np.linalg.eigvalsh(bulk)
VBM, CBM = bulk_levels[3], bulk_levels[4]
assert CBM > VBM


def analyse(structure):
    bands, electrons = slab_bands(structure)
    nk = len(bands)
    levels = np.sort(bands.ravel())
    widths = np.diff(levels)
    allowed = (levels[:-1] < CBM) & (levels[1:] > VBM)
    index = np.argmax(np.where(allowed, widths, -1))
    middle = (levels[index] + levels[index + 1]) / 2
    below = (bands < middle).sum(axis=1)
    assert np.all(below == below[0]) and widths[index] > 0.5
    occupied = electrons // 2
    total = 2 * levels[:occupied * nk].sum() / nk / 4
    closed = 2 * levels[:index + 1].sum() / nk / 4
    return dict(q=(electrons - 2 * below[0]) / 4, window=widths[index],
                electrons=electrons, below=below[0], energy=total, closed=closed,
                gap=bands[:, occupied].min() - bands[:, occupied - 1].max())


def ledger(n_hydrogen, intact=True):
    available = 2 * 5 + n_hydrogen
    back_bonds = 4 * 5 / 4
    other_pairs = 3 if intact else 4
    return available - back_bonds - 2 * other_pairs


patterns = {
    "clean": {}, "alternating": {(0, 0): 1, (1, 1): 1},
    "aligned": {(0, 0): 1, (1, 0): 1},
    "mixed": {(0, 0): 1, (0, 1): 1},
    "double": {(d, e): 1 for d in (0, 1) for e in (0, 1)}}
slab = {name: analyse(build_slab(4, h)) for name, h in patterns.items()}
for name, h in patterns.items():
    assert slab[name]["q"] == ledger(len(h) / 2)
broken = analyse(build_slab(4, {(0, 0): 2, (0, 1): 1, (1, 0): 2, (1, 1): 1},
                            dimerized=False))
assert broken["q"] == ledger(3, intact=False) == 0
assert slab["clean"]["gap"] < 0.1 and slab["alternating"]["gap"] > 0.5


def second_difference(data, key="energy"):
    return data["clean"][key] + data["double"][key] - 2 * data["alternating"][key]


W = second_difference(slab)
bond_part = second_difference(slab, "closed")
filling_part = W - bond_part
assert W > 0 and abs(bond_part) < 0.5 * filling_part
thick = {name: analyse(build_slab(6, patterns[name]))
         for name in ("clean", "alternating", "double")}
for name in thick:
    assert thick[name]["q"] == slab[name]["q"]
W_thick = second_difference(thick)
REAL_GAP = 1.4
W_corrected = W_thick - (CBM - VBM - REAL_GAP)

# ---------- electrostatic order of the half charges ----------
EPS = 12.0
SCREEN = 2 / (1 + EPS)
sites = np.array([[MOVE + e * PP, d * S] for d in (0, 1) for e in (0, 1)])
end_charge = {True: 5 - (2 * 5 / 4 + 1 + 1), False: 5 - (2 * 5 / 4 + 1 + 2)}


def pattern_charges(name):
    return np.array([end_charge[(d, e) in patterns[name]]
                     for d in (0, 1) for e in (0, 1)])


def ewald(charges):
    alpha, side = 0.4, 2 * S
    grid = np.array([(m, n) for m in range(-7, 8) for n in range(-7, 8)])
    g = 2 * np.pi / side * grid[np.any(grid != 0, axis=1)]
    gn = np.linalg.norm(g, axis=1)
    total = 0.0
    for i in range(4):
        for j in range(4):
            r = sites[i] - sites[j]
            dist = np.linalg.norm(r + side * grid, axis=1)
            dist = dist[dist > 1e-8]
            psi = np.sum(erfc(alpha * dist) / dist)
            psi += 2 * np.pi / side**2 * np.sum(
                erfc(gn / (2 * alpha)) / gn * np.cos(g @ r))
            if i == j:
                psi -= 2 * alpha / np.sqrt(np.pi)
            total += charges[i] * charges[j] * psi
    return COULOMB * total / 4


def direct_sum(charges, reach=200):
    axis = 2 * S * np.arange(-reach, reach + 1)
    total = 0.0
    for i in range(4):
        for j in range(4):
            x, y = sites[i] - sites[j]
            dist = np.hypot(axis[:, None] + x, axis[None] + y)
            if i == j:
                dist[reach, reach] = np.inf
            total += charges[i] * charges[j] * np.sum(1 / dist)
    return COULOMB * total / 4


madelung = {}
for name in ("alternating", "aligned", "mixed"):
    charges = pattern_charges(name)
    assert abs(charges.sum()) < 1e-12
    madelung[name] = ewald(charges)
    assert abs(madelung[name] - direct_sum(charges)) < 0.02
assert madelung["alternating"] < min(madelung["aligned"], madelung["mixed"])

# ---------- PBE binding energy in a cluster with the surface count ----------
PSEUDO = 0.75


def core_hamiltonian(mol, pseudo):
    h = scf.hf.get_hcore(mol)
    for atom in pseudo:
        with mol.with_rinv_origin(mol.atom_coord(atom)):
            h = h + (1 - PSEUDO) * mol.intor("int1e_rinv")
    return h


def pbe_energy(atoms, basis, pseudo=(), grid=1):
    charge = round(len(pseudo) * (1 - PSEUDO))
    electrons = sum({"P": 15, "H": 1}[a[0]] for a in atoms) - charge
    mol = gto.M(atom=atoms, basis=basis, charge=charge, spin=electrons % 2,
                verbose=0)
    mf = (dft.UKS(mol) if mol.spin else dft.RKS(mol)).density_fit()
    mf.xc, mf.grids.level = "pbe,pbe", grid
    mf.conv_tol, mf.max_cycle = 1e-7, 100
    if pseudo:
        h = core_hamiltonian(mol, pseudo)
        z = mol.atom_charges().astype(float)
        z[list(pseudo)] = PSEUDO
        r = mol.atom_coords()
        repulsion = sum(z[i] * z[j] / np.linalg.norm(r[i] - r[j])
                        for i in range(len(z)) for j in range(i))
        mf.get_hcore = lambda *args, **kwargs: h
        mf.energy_nuc = lambda *args, **kwargs: repulsion
    energy = mf.kernel()
    assert mf.converged
    return energy * HARTREE


def cluster(with_h, r_pseudo=PH, pp=PP):
    atoms = [("P", (pp / 2, 0, 0)), ("P", (-pp / 2, 0, 0))]
    for side in (1, -1):
        for y in (1, -1):
            u = np.array([side * MOVE, y * S / 2, -HEIGHT]) / BOND
            atoms.append(("H", tuple(np.array([side * pp / 2, 0, 0]) + r_pseudo * u)))
    if with_h:
        u = -np.array([2 * MOVE / BOND - 1, 0, -2 * HEIGHT / BOND])
        u /= np.linalg.norm(u)
        atoms.append(("H", tuple(np.array([pp / 2, 0, 0]) + PH * u)))
    return atoms


one = gto.M(atom="H 0 0 0", basis="def2-tzvp", spin=1, verbose=0)
h_one, s_one = core_hamiltonian(one, [0]), one.intor("int1e_ovlp")
w, v = np.linalg.eigh(s_one)
half = v / np.sqrt(w)
assert abs(np.linalg.eigvalsh(half.T @ h_one @ half)[0] + PSEUDO**2 / 2) < 0.005

H2 = [("H", (0, 0, 0)), ("H", (0, 0, 0.75))]
CAPS = (2, 3, 4, 5)


def binding(basis, grid=1, r_pseudo=PH):
    clean = pbe_energy(cluster(False, r_pseudo), basis, CAPS, grid)
    covered = pbe_energy(cluster(True, r_pseudo), basis, CAPS, grid)
    return clean + pbe_energy(H2, basis, (), grid) / 2 - covered, clean


D_small, clean_small = binding("def2-svp")
D_grid, _ = binding("def2-svp", grid=2)
D_long, _ = binding("def2-svp", r_pseudo=PH + 0.10)
short_change = pbe_energy(cluster(False, pp=PP - 0.10), "def2-svp", CAPS) - clean_small
D, _ = binding("def2-tzvp")
assert D > 0 and abs(D - D_small) < 0.3 and abs(D_grid - D_small) < 0.05

# ---------- hydrogen gas and adsorption free energy ----------
ROT, VIB_H2 = 60.0, 4400.0
VIB_PH = np.array([2300.0, 900.0, 700.0])
MASS_H2 = 2 * (sc.m_p + sc.m_e)


def rotation_sum(T):
    J = np.arange(60)
    weight = np.where(J % 2, 3, 1) / 4
    return np.sum(weight * (2 * J + 1) * np.exp(-ROT * WAVENUMBER * J * (J + 1) / (KB * T)))


def mu_h(T, torr):
    wavelength = sc.h / np.sqrt(2 * np.pi * MASS_H2 * sc.k * T)
    pressure = torr * sc.torr
    vibration = 1 / (1 - np.exp(-VIB_H2 * WAVENUMBER / (KB * T)))
    return KB * T / 2 * np.log(pressure * wavelength**3 / (sc.k * T)
                               / rotation_sum(T) / vibration)


def free_energy(T, torr):
    quanta = VIB_PH * WAVENUMBER
    f_vib = np.sum(quanta / 2 + KB * T * np.log(1 - np.exp(-quanta / (KB * T))))
    return -D + f_vib - VIB_H2 * WAVENUMBER / 4 - mu_h(T, torr)


T_GROW, P_GROW, P_UHV = 900.0, 75.0, 1e-9
assert abs(rotation_sum(T_GROW) / (KB * T_GROW / (2 * ROT * WAVENUMBER)) - 1) < 0.05
zero_point = WAVENUMBER * (VIB_PH.sum() / 2 - VIB_H2 / 4)
T_limit = {p: brentq(free_energy, 60, 6000, args=(p,)) for p in (P_GROW, P_UHV)}
assert T_limit[P_GROW] > T_limit[P_UHV]

# ---------- output ----------
print(f"lattice constant (rough input): {A0/10:.3f} nm; surface spacing {S/10:.4f} nm")
print(f"In-P, P-P, P-H lengths: {BOND/10:.4f}, {PP/10:.3f}, {PH/10:.3f} nm")
print("sp3 levels s,p (eV): P", LEVELS["P"], "In", LEVELS["In"], "H", LEVELS["H"])
print("coupling factors ss,sp,pp-sigma,pp-pi (times hbar^2/(m d^2)):", ETA)
print(f"model bulk gap: {CBM-VBM:.2f} eV; rough real gap {REAL_GAP:.1f} eV")
print("slab: 4 In and 5 P layers, 2x2 cell, 4 dimers on two faces, 4x4 k mesh")
for name in slab:
    x = slab[name]
    print(f"{name}: electrons {x['electrons']}, states below gap {x['below']}, "
          f"excess/dimer {x['q']:+.0f}")
    print(f"  empty window {x['window']:.2f} eV; gap at actual filling {x['gap']:.2f} eV")
print(f"broken dimer with 3 H: excess per P pair {broken['q']:+.0f}")
print(f"W, second difference per dimer: {W:.2f} eV")
print(f"  band-filling part {filling_part:.2f} eV; bonding remainder {bond_part:.2f} eV")
print(f"W with 6 In layers: {W_thick:.2f} eV; thickness shift {W_thick-W:+.2f} eV")
print(f"W (6 In layers) after reducing gap to rough real value: {W_corrected:.2f} eV")
for name in ("aligned", "mixed"):
    print(f"band energy, {name} minus alternating: "
          f"{slab[name]['energy']-slab['alternating']['energy']:+.3f} eV/dimer")
print(f"charge of P-H end, lone-pair end: {end_charge[True]:+.1f}, {end_charge[False]:+.1f} e")
print(f"dielectric constant (rough input) {EPS:.0f}; screening factor {SCREEN:.3f}")
for name in ("aligned", "mixed"):
    bare = madelung[name] - madelung["alternating"]
    print(f"electrostatic, {name} minus alternating: bare {bare:.2f}, "
          f"screened {bare*SCREEN:.3f} eV/dimer")
print(f"PBE cluster D, def2-SVP: {D_small:.3f} eV; def2-TZVP: {D:.3f} eV")
print(f"basis shift {D-D_small:+.3f} eV; grid shift {D_grid-D_small:+.3f} eV")
print(f"D shift for pseudo-bonds longer by 0.010 nm: {D_long-D_small:+.3f} eV")
print(f"clean-cluster energy change for P-P shorter by 0.010 nm: {short_change:+.3f} eV")
print(f"estimated binding of second H, D minus corrected W: {D-W_corrected:.2f} eV")
print(f"H2 inputs (rough): rotation {ROT:.0f} cm^-1, vibration {VIB_H2:.0f} cm^-1")
print("P-H vibrations (rough inputs, cm^-1):", VIB_PH.tolist())
print(f"zero-point correction to adsorption: {zero_point:+.3f} eV")
for p in (P_GROW, P_UHV):
    print(f"H2 at {T_GROW:.0f} K, {p:.3g} Torr: mu_H {mu_h(T_GROW,p):.3f} eV, "
          f"G {free_energy(T_GROW,p):+.3f} eV")
    print(f"  temperature where G = 0: {T_limit[p]:.0f} K")
print("checks complete")
```

Printed output:

```
lattice constant (rough input): 0.587 nm; surface spacing 0.4151 nm
In-P, P-P, P-H lengths: 0.2542, 0.220, 0.142 nm
sp3 levels s,p (eV): P (-19.2, -9.5) In (-10.1, -5.4) H (-13.6,)
coupling factors ss,sp,pp-sigma,pp-pi (times hbar^2/(m d^2)): (-1.4, 1.84, 3.24, -0.81)
model bulk gap: 4.09 eV; rough real gap 1.4 eV
slab: 4 In and 5 P layers, 2x2 cell, 4 dimers on two faces, 4x4 k mesh
clean: electrons 148, states below gap 76, excess/dimer -1
  empty window 2.26 eV; gap at actual filling -0.05 eV
alternating: electrons 152, states below gap 76, excess/dimer +0
  empty window 3.07 eV; gap at actual filling 3.07 eV
aligned: electrons 152, states below gap 76, excess/dimer +0
  empty window 2.92 eV; gap at actual filling 2.92 eV
mixed: electrons 152, states below gap 76, excess/dimer +0
  empty window 2.47 eV; gap at actual filling 2.47 eV
double: electrons 156, states below gap 76, excess/dimer +1
  empty window 3.90 eV; gap at actual filling -0.03 eV
broken dimer with 3 H: excess per P pair +0
W, second difference per dimer: 2.50 eV
  band-filling part 2.42 eV; bonding remainder 0.08 eV
W with 6 In layers: 2.50 eV; thickness shift -0.00 eV
W (6 In layers) after reducing gap to rough real value: -0.19 eV
band energy, aligned minus alternating: -0.001 eV/dimer
band energy, mixed minus alternating: +0.036 eV/dimer
charge of P-H end, lone-pair end: +0.5, -0.5 e
dielectric constant (rough input) 12; screening factor 0.154
electrostatic, aligned minus alternating: bare 0.24, screened 0.036 eV/dimer
electrostatic, mixed minus alternating: bare 1.27, screened 0.195 eV/dimer
PBE cluster D, def2-SVP: 0.915 eV; def2-TZVP: 0.948 eV
basis shift +0.033 eV; grid shift -0.000 eV
D shift for pseudo-bonds longer by 0.010 nm: -0.027 eV
clean-cluster energy change for P-P shorter by 0.010 nm: -0.063 eV
estimated binding of second H, D minus corrected W: 1.13 eV
H2 inputs (rough): rotation 60 cm^-1, vibration 4400 cm^-1
P-H vibrations (rough inputs, cm^-1): [2300.0, 900.0, 700.0]
zero-point correction to adsorption: +0.105 eV
H2 at 900 K, 75 Torr: mu_H -0.713 eV, G -0.183 eV
  temperature where G = 0: 1133 K
H2 at 900 K, 1e-09 Torr: mu_H -1.684 eV, G +0.788 eV
  temperature where G = 0: 479 K
checks complete
```
